**Polarization factor of YbF from the rotor Stark problem**

The program computes $\eta=\langle\cos\theta\rangle$ for the rigid-rotor state growing out of $N=0$, where $\theta$ is the angle between the molecular axis and the applied field. The field enters through $\lambda=DE/(hcB)$, with dipole moment $D$, applied field $E$ and rotational constant $B$. For rough YbF inputs at 10 kV/cm, the output gives $\lambda=2.73$ and $\eta=0.559$, which reduces a given internal field of 26 GV/cm to 14.5 GV/cm. Assertions compare the matrix elements with quadrature, and the energy and $\eta$ with a grid solution of the angular equation. They also test the continued fraction, its slope at the root, the energy derivative, the weak- and strong-field laws and the two-state formula. A separate diagonalization with electron and nuclear spin asserts that the $m_F=\pm1$ splitting yields $\eta$, that trial spin couplings change it by less than 0.01, and that the $m_F=0$ levels have no appreciable linear shift. Rounding of $D$ and $B$ alone gives a reduced field between 14.3 and 14.7 GV/cm.

## Numerical verification

```python
"""Polarization factor of YbF in the state growing out of N = 0.

Result under test: for a rigid rotor H/(hcB) = N^2 - lam*cos(theta), the
electron-EDM term -W sigma.n acts in the ground rotor state as
-W*eta*sigma_z with eta = <cos(theta)>. At 10 kV/cm this reduces an
internal field of 26 GV/cm to about 14.5 GV/cm.

Symbols: lam = D*E/(hcB), D dipole, E applied field, B rotational constant
as a wavenumber; eps = energy/(hcB); c_N = rotor amplitudes for M = 0;
a_N = <N+1|cos(theta)|N>; W = d_e*E_int in units of hcB.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import eval_legendre

# Rough measured sizes for YbF, and the internal field given in the exercise
dipole_debye = 3.9
B_cm = 0.24
field_kVcm = 10.0
internal_GVcm = 26.0
debye = 1e-21 / const.c   # C m


def stark_cm(dipole, field):
    """Dipole (debye) times field (kV/cm), as a wavenumber in 1/cm."""
    return dipole * debye * field * 1e5 / (const.h * const.c * 100)


def a_coef(N):
    return (N + 1) / np.sqrt((2 * N + 1) * (2 * N + 3))


def rotor_ground(lam, Nmax=25):
    """Energy, amplitudes and <cos(theta)> of the lowest M = 0 state."""
    N = np.arange(Nmax + 1.0)
    a = a_coef(N[:-1])
    energies, vectors = eigh_tridiagonal(N * (N + 1), -lam * a)
    c = vectors[:, 0] * np.sign(vectors[0, 0])
    return energies[0], c, 2 * np.sum(a * c[:-1] * c[1:])


def fraction(eps, lam, top=15):
    """Continued fraction f(eps) whose fixed point is the ground energy."""
    tail = 0.0
    for N in range(top, 0, -1):
        tail = (lam * a_coef(N - 1))**2 / (N * (N + 1) - eps - tail)
    return -tail


def fraction_root(lam):
    return brentq(lambda e: fraction(e, lam) - e, -lam, 0.0, xtol=1e-13)


def grid_ground(lam, cells=2000):
    """Finite-volume solution of the angular equation in x = cos(theta)."""
    h = 2.0 / cells
    x = -1 + h * (np.arange(cells) + 0.5)
    faces = -1 + h * np.arange(cells + 1)
    k = (1 - faces**2) / h**2
    k[0] = k[-1] = 0.0
    energy, psi = eigh_tridiagonal(k[:-1] + k[1:] - lam * x, -k[1:-1],
                                   select='i', select_range=(0, 0))
    return energy[0], np.sum(psi[:, 0]**2 * x) / np.sum(psi[:, 0]**2)


stark = stark_cm(dipole_debye, field_kVcm)
lam = stark / B_cm
eps, c, eta = rotor_ground(lam)

# Matrix elements of cos(theta) from quadrature over Legendre polynomials
xq, wq = np.polynomial.legendre.leggauss(30)
for N in range(6):
    norm = np.sqrt((2 * N + 1) * (2 * N + 3)) / 2
    integral = norm * np.sum(wq * xq * eval_legendre(N, xq)
                             * eval_legendre(N + 1, xq))
    assert abs(integral - a_coef(N)) < 1e-12

# Differential equation on a grid; tolerance covers its h^2 error
eps_grid, eta_grid = grid_ground(lam)
assert abs(eps_grid - eps) < 1e-5
assert abs(eta_grid - eta) < 1e-5

# Continued fraction, Hellmann-Feynman derivative and iteration slope
root = fraction_root(lam)
assert abs(root - eps) < 1e-10
step = 1e-3
eta_slope = -(fraction_root(lam + step) - fraction_root(lam - step)) / (2 * step)
assert abs(eta_slope - eta) < 1e-6
f_slope = (fraction(root + step, lam) - fraction(root - step, lam)) / (2 * step)
slope_law = -(1 - c[0]**2) / c[0]**2
assert abs(f_slope - slope_law) < 1e-5

# Weak-field series, strong-field limit and two-state formula
weak = 0.1
cubic = (rotor_ground(weak)[2] - weak / 3) / weak**3
assert abs(cubic + 11 / 270) < 2e-4   # next term is of order weak^2
strong = 1000.0
strong_ratio = (1 - rotor_ground(strong, 120)[2]) * np.sqrt(2 * strong)
assert abs(strong_ratio - 1) < 2e-3   # next term is of relative order 1/lam
eta_two = (lam / 3) / np.sqrt(1 + lam**2 / 3)
assert abs(rotor_ground(lam, 1)[2] - eta_two) < 1e-12

# Full rotor x electron spin x nuclear spin (both 1/2) Hamiltonian
Ntop = 7
states = [(N, M) for N in range(Ntop + 1) for M in range(-N, N + 1)]
index = {state: i for i, state in enumerate(states)}
size = len(states)
nz = np.zeros((size, size))
raising = np.zeros((size, size))
for (N, M), i in index.items():
    if M < N:
        raising[index[N, M + 1], i] = np.sqrt((N - M) * (N + M + 1))
    if N < Ntop:
        j = index[N + 1, M]
        nz[i, j] = nz[j, i] = np.sqrt(((N + 1)**2 - M**2)
                                      / ((2 * N + 1) * (2 * N + 3)))
n_plus = nz @ raising - raising @ nz   # from the vector commutation rule
M_values = np.array([M for N, M in states], float)
n_vec = [(n_plus + n_plus.T) / 2, (n_plus - n_plus.T) / 2j, nz]
L_vec = [(raising + raising.T) / 2, (raising - raising.T) / 2j,
         np.diag(M_values)]
half = [np.array([[0, 1], [1, 0]]) / 2, np.array([[0, -1j], [1j, 0]]) / 2,
        np.diag([0.5, -0.5])]
one2, oneR = np.eye(2), np.eye(size)


def kron3(A, S, K):
    return np.kron(A, np.kron(S, K))


S_n = sum(kron3(n, s, one2) for n, s in zip(n_vec, half))
I_n = sum(kron3(n, one2, s) for n, s in zip(n_vec, half))
spin_terms = sum(kron3(L, s, one2) for L, s in zip(L_vec, half))
spin_terms = spin_terms + sum(kron3(oneR, s, s) for s in half)
spin_terms = spin_terms + (S_n @ I_n + I_n @ S_n) / 2
rotor = np.diag([N * (N + 1.0) for N, M in states]) - lam * nz
m_spin = np.array([1.0, 0.0, 0.0, -1.0])
m_total = (M_values[:, None] + m_spin[None, :]).ravel()


def levels(m, coupling, W):
    H = kron3(rotor, one2, one2) + coupling * spin_terms - 2 * W * S_n
    chosen = np.flatnonzero(np.isclose(m_total, m))
    return np.linalg.eigvalsh(H[np.ix_(chosen, chosen)])


W = 1e-5
coupling = 0.02


def pair_factor(strength):
    return (levels(-1, strength, W)[0] - levels(1, strength, W)[0]) / (2 * W)


eta_free = pair_factor(0.0)
eta_coupled = pair_factor(coupling)
assert abs(eta_free - eta) < 1e-6
assert abs(eta_coupled - eta) < 0.01   # shift is of the order of the coupling
m0_shift = (levels(0, coupling, W)[:2] - levels(0, coupling, 0.0)[:2]) / W
assert np.max(np.abs(m0_shift)) < 1e-3  # only a second-order shift remains

# Effect of rounding the two molecular inputs to two figures
corners = [rotor_ground(stark_cm(d, field_kVcm) / b)[2]
           for d in (dipole_debye - 0.05, dipole_debye + 0.05)
           for b in (B_cm - 0.005, B_cm + 0.005)]
reduced = eta * internal_GVcm
assert abs(reduced - 14.5) < 0.1

# EDM splitting for a chosen d_e; d_e*E in e V is an energy in eV
d_e = 1e-29   # e cm
splitting_uHz = 2 * d_e * reduced * 1e9 * const.e / const.h * 1e6

print(f"dipole D (rough input) = {dipole_debye:.1f} debye")
print(f"rotational constant B (rough input) = {B_cm:.2f} 1/cm")
print(f"applied field = {field_kVcm:.0f} kV/cm")
print(f"internal field (given) = {internal_GVcm:.0f} GV/cm")
print(f"Stark energy D*E/(hc) = {stark:.4f} 1/cm")
print(f"lam = {lam:.4f} (no unit)")
for N in range(4):
    print(f"a_{N} = {a_coef(N):.5f}, lam^2 a_{N}^2 = "
          f"{(lam * a_coef(N))**2:.4f} (no unit)")
trial = -1.0
print(f"iteration 0: eps = {trial:.5f} hcB")
for count in range(1, 7):
    trial = fraction(trial, lam)
    print(f"iteration {count}: eps = {trial:.5f} hcB")
print(f"ground energy, continued fraction = {root:.6f} hcB")
print(f"ground energy, matrix = {eps:.6f} hcB")
print(f"ground energy, angular grid = {eps_grid:.6f} hcB")
print(f"slope of f at the root = {f_slope:.4f} (no unit)")
for N in range(1, 4):
    print(f"ratio c_{N}/c_{N-1} = {c[N] / c[N-1]:.5f} (no unit)")
for N in range(4):
    print(f"c_{N} = {c[N]:.5f}, weight = {c[N]**2:.5f} (no unit)")
for N in range(3):
    print(f"part of eta from N={N},{N+1}: "
          f"{2 * a_coef(N) * c[N] * c[N+1]:.5f} (no unit)")
print(f"eta, matrix = {eta:.5f} (no unit)")
print(f"eta, angular grid = {eta_grid:.5f} (no unit)")
print(f"eta, minus d(eps)/d(lam) = {eta_slope:.5f} (no unit)")
print(f"eta, linear law lam/3 = {lam / 3:.4f} (no unit)")
for Nmax in range(1, 5):
    print(f"eta with N up to {Nmax} = {rotor_ground(lam, Nmax)[2]:.5f} (no unit)")
print(f"eta from m_F=+-1 splitting, no spin coupling = {eta_free:.5f}")
print(f"same, three spin couplings of {coupling:.2f} hcB = {eta_coupled:.5f}")
print(f"reduced internal field = {reduced:.2f} GV/cm")
print(f"eta range from input rounding = {min(corners):.3f} to {max(corners):.3f}")
print(f"reduced field range = {min(corners) * internal_GVcm:.1f} to "
      f"{max(corners) * internal_GVcm:.1f} GV/cm")
for other in (5.0, 20.0, 50.0):
    eta_other = rotor_ground(stark_cm(dipole_debye, other) / B_cm)[2]
    print(f"at {other:.0f} kV/cm: eta = {eta_other:.4f}, reduced field = "
          f"{eta_other * internal_GVcm:.2f} GV/cm")
print(f"EDM splitting for d_e = {d_e:.0e} e cm: {splitting_uHz:.1f} microhertz")
print("checks complete")
```

It prints:

```
dipole D (rough input) = 3.9 debye
rotational constant B (rough input) = 0.24 1/cm
applied field = 10 kV/cm
internal field (given) = 26 GV/cm
Stark energy D*E/(hc) = 0.6549 1/cm
lam = 2.7287 (no unit)
a_0 = 0.57735, lam^2 a_0^2 = 2.4819 (no unit)
a_1 = 0.51640, lam^2 a_1^2 = 1.9855 (no unit)
a_2 = 0.50709, lam^2 a_2^2 = 1.9146 (no unit)
a_3 = 0.50395, lam^2 a_3^2 = 1.8910 (no unit)
iteration 0: eps = -1.00000 hcB
iteration 1: eps = -0.91577 hcB
iteration 2: eps = -0.94646 hcB
iteration 3: eps = -0.93504 hcB
iteration 4: eps = -0.93926 hcB
iteration 5: eps = -0.93770 hcB
iteration 6: eps = -0.93827 hcB
ground energy, continued fraction = -0.938118 hcB
ground energy, matrix = -0.938118 hcB
ground energy, angular grid = -0.938117 hcB
slope of f at the root = -0.3700 (no unit)
ratio c_1/c_0 = 0.59547 (no unit)
ratio c_2/c_1 = 0.20755 (no unit)
ratio c_3/c_2 = 0.10770 (no unit)
c_0 = 0.85434, weight = 0.72991 (no unit)
c_1 = 0.50874, weight = 0.25882 (no unit)
c_2 = 0.10559, weight = 0.01115 (no unit)
c_3 = 0.01137, weight = 0.00013 (no unit)
part of eta from N=0,1: 0.50188 (no unit)
part of eta from N=1,2: 0.05548 (no unit)
part of eta from N=2,3: 0.00122 (no unit)
eta, matrix = 0.55858 (no unit)
eta, angular grid = 0.55858 (no unit)
eta, minus d(eps)/d(lam) = 0.55858 (no unit)
eta, linear law lam/3 = 0.9096 (no unit)
eta with N up to 1 = 0.48744 (no unit)
eta with N up to 2 = 0.55597 (no unit)
eta with N up to 3 = 0.55856 (no unit)
eta with N up to 4 = 0.55858 (no unit)
eta from m_F=+-1 splitting, no spin coupling = 0.55858
same, three spin couplings of 0.02 hcB = 0.56197
reduced internal field = 14.52 GV/cm
eta range from input rounding = 0.551 to 0.566
reduced field range = 14.3 to 14.7 GV/cm
at 5 kV/cm: eta = 0.3789, reduced field = 9.85 GV/cm
at 20 kV/cm: eta = 0.6937, reduced field = 18.04 GV/cm
at 50 kV/cm: eta = 0.8079, reduced field = 21.01 GV/cm
EDM splitting for d_e = 1e-29 e cm: 70.2 microhertz
checks complete
```
